# Film modulus and thermal expansion from stress slopes on two wafers: test program

```python
"""
Result under test: a thin elastic film on two thick wafers a and b has stress
slopes S = d(stress)/dT = M (alpha_wafer - alpha_film), tension positive, so
    M          = (S_b - S_a) / (alpha_b - alpha_a)
    alpha_film = (S_b alpha_a - S_a alpha_b) / (S_b - S_a).
M = E/(1-nu) is the film's biaxial modulus, E Young's modulus, nu Poisson's
ratio, alpha a linear expansion coefficient. eta = film/wafer thickness.
Internal units: GPa, K, GPa/K, 1/K. Wafer a is silicon, b gallium arsenide.
The independent road is a layered plate solved by force and moment balance.
"""
import numpy as np
from scipy import constants as const

PPM = 1e-6
MPA = 1e-3  # one MPa in GPa


def invert(slope_a, slope_b, alpha_a, alpha_b):
    modulus = (slope_b - slope_a) / (alpha_b - alpha_a)
    alpha_film = (slope_b * alpha_a - slope_a * alpha_b) / (slope_b - slope_a)
    return modulus, alpha_film


def biaxial_modulus_from_hooke(young, nu):
    """Full isotropic stiffness, unit in-plane strains, free top surface."""
    lam = young * nu / ((1 + nu) * (1 - 2 * nu))
    shear = young / (2 * (1 + nu))
    stiffness = lam * np.ones((3, 3)) + 2 * shear * np.eye(3)
    strain_z = -(stiffness[2, 0] + stiffness[2, 1]) / stiffness[2, 2]
    return (stiffness @ np.array([1.0, 1.0, strain_z]))[0]


T_LOW, T_HIGH = 300.0, 500.0
T_MID = 0.5 * (T_LOW + T_HIGH)


def plate_slopes(young, nu, alpha_film, wafer_modulus, alpha_wafer, eta,
                 mid_strain=0.0, soft_film=0.0, soft_wafer=0.0,
                 alpha_rate=0.0):
    """Fitted slopes of (Stoney stress, true mean film stress).
    Lengths are in wafer thicknesses; strain(z) = e0 - curvature*z.
    mid_strain: elastic growth strain at mid-range; soft_*: d ln(M)/dT;
    alpha_rate: d(alpha_wafer)/dT."""
    nodes, weights = np.polynomial.legendre.leggauss(4)
    z = np.concatenate([nodes / 2, 0.5 + eta * (nodes + 1) / 2])
    w = np.concatenate([weights / 2, eta * weights / 2])
    film = z > 0.5
    film_modulus = biaxial_modulus_from_hooke(young, nu)
    offsets = np.linspace(T_LOW, T_HIGH, 21) - T_MID
    stoney, mean = [], []
    for t in offsets:
        mod = np.where(film, film_modulus * (1 + soft_film * t),
                       wafer_modulus * (1 + soft_wafer * t))
        free = np.where(film, alpha_film * t - mid_strain,
                        alpha_wafer * t + alpha_rate * t**2 / 2)
        wm = w * mod
        matrix = np.array([[wm.sum(), -(wm * z).sum()],
                           [(wm * z).sum(), -(wm * z * z).sum()]])
        load = np.array([(wm * free).sum(), (wm * z * free).sum()])
        e0, curvature = np.linalg.solve(matrix, load)
        stoney.append(wafer_modulus * curvature / (6 * eta))
        stress = mod * (e0 - curvature * z - free)
        mean.append((w * stress)[film].sum() / eta)
    return np.polyfit(offsets, stoney, 1)[0], np.polyfit(offsets, mean, 1)[0]


# ---------------- example inputs (round, rough typical values) -------------
slope_a, slope_b = 0.20 * MPA, 0.66 * MPA
alpha_a, alpha_b = 3.2 * PPM, 6.1 * PPM        # at mid-range
alpha_a_room, alpha_b_room = 2.6 * PPM, 5.7 * PPM
u_slope, u_alpha = 0.02 * MPA, 0.1 * PPM       # standard uncertainties
wafer_mod_a, wafer_mod_b = 180.0, 124.0        # (001) biaxial moduli
film_nm, wafer_um, diameter_mm = 500.0, 500.0, 100.0
eta = film_nm * 1e-9 / (wafer_um * 1e-6)
nu_film = 0.25
T_dep, stress_dep = 570.0, 300 * MPA
soft_film, soft_a, soft_b = -5e-5, -7e-5, -1e-4

M, alpha_f = invert(slope_a, slope_b, alpha_a, alpha_b)
young = M * (1 - nu_film)

# ---------------- tests: modulus and recovery of a known film --------------
for e_test, nu_test in [(120.0, 0.25), (70.0, 0.17), (250.0, 0.33)]:
    assert abs(biaxial_modulus_from_hooke(e_test, nu_test)
               / (e_test / (1 - nu_test)) - 1) < 1e-12

known_young, known_nu, known_alpha = 105.0, 0.3, 2.4 * PPM
errors = []
for ratio in (1e-3, 1e-4):
    sa = plate_slopes(known_young, known_nu, known_alpha, wafer_mod_a,
                      alpha_a, ratio, mid_strain=1e-3)[0]
    sb = plate_slopes(known_young, known_nu, known_alpha, wafer_mod_b,
                      alpha_b, ratio, mid_strain=2e-3)[0]
    found_M, found_alpha = invert(sa, sb, alpha_a, alpha_b)
    errors.append([found_M / (known_young / (1 - known_nu)) - 1,
                   found_alpha / known_alpha - 1])
errors = np.array(errors)
assert np.all(np.abs(errors[0]) < 0.01)
# the remaining error must be the finite-thickness one, linear in eta
assert np.all(np.abs(errors[0] / errors[1] - 10) < 0.5)

# ---------------- tests: finite-thickness factors --------------------------
factors = []
for w_mod, a_w in ((wafer_mod_a, alpha_a), (wafer_mod_b, alpha_b)):
    stoney_slope, mean_slope = plate_slopes(young, nu_film, alpha_f, w_mod,
                                            a_w, eta)
    ideal = M * (a_w - alpha_f)
    shift_stoney = eta - 4 * eta * M / w_mod
    shift_mean = -4 * eta * M / w_mod
    # 2 percent allows for the neglected second order in eta
    assert abs((stoney_slope / ideal - 1) / shift_stoney - 1) < 0.02
    assert abs((mean_slope / ideal - 1) / shift_mean - 1) < 0.02
    factors.append(1 + shift_stoney)
M_thick, alpha_thick = invert(slope_a / factors[0], slope_b / factors[1],
                              alpha_a, alpha_b)

# ---------------- tests: softening with temperature ------------------------
mid_a = stress_dep + slope_a * (T_MID - T_dep)
mid_b = stress_dep + slope_b * (T_MID - T_dep)
for w_mod, a_w, mid, soft_w in ((wafer_mod_a, alpha_a, mid_a, soft_a),
                                (wafer_mod_b, alpha_b, mid_b, soft_b)):
    args = (young, nu_film, alpha_f, w_mod, a_w, eta, mid / M)
    base = plate_slopes(*args)[0]
    extra_film = plate_slopes(*args, soft_film=soft_film)[0] - base
    extra_wafer = plate_slopes(*args, soft_wafer=soft_w)[0] - base
    # 3 percent allows for finite thickness and second-order softening
    assert abs(extra_film / (mid * soft_film) - 1) < 0.03
    assert abs(extra_wafer / (-mid * soft_w) - 1) < 0.03
M_soft, alpha_soft = invert(slope_a - mid_a * (soft_film - soft_a),
                            slope_b - mid_b * (soft_film - soft_b),
                            alpha_a, alpha_b)
M_wsoft, alpha_wsoft = invert(slope_a + mid_a * soft_a,
                              slope_b + mid_b * soft_b, alpha_a, alpha_b)

# ---------------- test: fitted line sees the mid-range expansion -----------
rate = (alpha_a - alpha_a_room) / (T_MID - T_LOW)
flat = plate_slopes(young, nu_film, alpha_f, wafer_mod_a, alpha_a, eta)[0]
bent = plate_slopes(young, nu_film, alpha_f, wafer_mod_a, alpha_a, eta,
                    alpha_rate=rate)[0]
assert abs(bent / flat - 1) < 1e-6
M_room, alpha_room = invert(slope_a, slope_b, alpha_a_room, alpha_b_room)

# ---------------- test: one wafer cannot separate the unknowns -------------
rivals = []
for rival_M in (100.0, 200.0):
    rival_alpha = alpha_a - slope_a / rival_M
    rival_young = rival_M * (1 - nu_film)
    on_a = plate_slopes(rival_young, nu_film, rival_alpha, wafer_mod_a,
                        alpha_a, 1e-5)[0]
    on_b = plate_slopes(rival_young, nu_film, rival_alpha, wafer_mod_b,
                        alpha_b, 1e-5)[0]
    rivals.append((rival_M, rival_alpha, on_a, on_b))
assert abs(rivals[0][2] / rivals[1][2] - 1) < 1e-3
assert abs(rivals[0][3] / rivals[1][3] - 1) > 0.1

# ---------------- test: common scale error ---------------------------------
M_scaled, alpha_scaled = invert(1.05 * slope_a, 1.05 * slope_b,
                                alpha_a, alpha_b)
assert abs(alpha_scaled / alpha_f - 1) < 1e-12
assert abs(M_scaled / M - 1.05) < 1e-12

# ---------------- test: error propagation by random sampling ---------------
D, gap = slope_b - slope_a, alpha_b - alpha_a
uM_slope = np.sqrt(2) * u_slope / gap
uM_alpha = np.sqrt(2) * M * u_alpha / gap
part_a = (alpha_b - alpha_f) / D * u_slope
part_b = (alpha_a - alpha_f) / D * u_slope
ua_slope = np.hypot(part_a, part_b)
ua_alpha = np.hypot(slope_b, slope_a) / D * u_alpha
uM, ua = np.hypot(uM_slope, uM_alpha), np.hypot(ua_slope, ua_alpha)
rng = np.random.default_rng(7)
shrink = 0.05  # small noise, so that the linear formulas apply
noise = rng.standard_normal((4, 200000)) * shrink
for slope_on, alpha_on, want_M, want_a in ((1, 0, uM_slope, ua_slope),
                                           (0, 1, uM_alpha, ua_alpha),
                                           (1, 1, uM, ua)):
    sample_M, sample_a = invert(slope_a + slope_on * u_slope * noise[0],
                                slope_b + slope_on * u_slope * noise[1],
                                alpha_a + alpha_on * u_alpha * noise[2],
                                alpha_b + alpha_on * u_alpha * noise[3])
    assert abs(sample_M.std() / (shrink * want_M) - 1) < 0.01
    assert abs(sample_a.std() / (shrink * want_a) - 1) < 0.01

# ---------------- test: energy released by a crack -------------------------
compliance = ((1 + nu_film) * np.eye(3) - nu_film * np.ones((3, 3))) / young
peak = max(stress_dep + s * (T_HIGH - T_dep) for s in (slope_a, slope_b))
before = np.array([peak, peak, 0.0])
strain_along = (compliance @ before)[1]
after = np.array([0.0, strain_along / compliance[1, 1], 0.0])
released = 0.5 * (before @ compliance @ before - after @ compliance @ after)
assert abs(released / ((1 + nu_film) * peak**2 / (2 * M)) - 1) < 1e-10
crack_G = 4 * film_nm * 1e-9 * released * 1e9  # J/m^2

# ---------------- wafer bow and unit conversions ---------------------------
bows = []
for mid, w_mod in ((mid_a, wafer_mod_a), (mid_b, wafer_mod_b)):
    curvature = 6 * mid * film_nm * 1e-9 / (w_mod * (wafer_um * 1e-6)**2)
    bows.append(curvature * (diameter_mm * 1e-3)**2 / 8 * 1e6)
M_ev = M * 1e9 * const.angstrom**3 / const.e
alpha_per_ev = alpha_f * const.e / const.k


def pair(label, modulus, alpha):
    print(f"{label}: M {modulus:.1f} GPa, alpha_f {alpha/PPM:.3f} ppm/K")


print(f"Range {T_LOW:.0f} to {T_HIGH:.0f} K, middle {T_MID:.0f} K")
print(f"Slope on Si {slope_a/MPA:.2f}, on GaAs {slope_b/MPA:.2f} MPa/K")
print(f"Mid-range alpha: Si {alpha_a/PPM:.1f}, GaAs {alpha_b/PPM:.1f} ppm/K")
print(f"Slope difference {D/MPA:.2f} MPa/K, alpha gap {gap/PPM:.1f} ppm/K")
pair("RESULT", M, alpha_f)
print(f"M = {M_ev:.3f} eV/angstrom^3")
print(f"alpha_f = {alpha_per_ev:.4f} per eV of k_B T")
print(f"Input uncertainties: slope {u_slope/MPA:.2f} MPa/K, "
      f"alpha {u_alpha/PPM:.1f} ppm/K")
print(f"u(M): slopes {uM_slope:.1f}, alphas {uM_alpha:.1f}, "
      f"total {uM:.1f} GPa")
print(f"u(alpha_f): Si slope {part_a/PPM:.3f}, "
      f"GaAs slope {part_b/PPM:.3f} ppm/K")
print(f"u(alpha_f): slopes {ua_slope/PPM:.3f}, alphas {ua_alpha/PPM:.3f}, "
      f"total {ua/PPM:.3f} ppm/K")
for r_M, r_alpha, r_a, r_b in rivals:
    pair("Rival film", r_M, r_alpha)
    print(f"  plate slopes: Si {r_a/MPA:.3f}, GaAs {r_b/MPA:.3f} MPa/K")
pair("Both slopes 5 % too large", M_scaled, alpha_scaled)
print(f"300 K alpha: Si {alpha_a_room/PPM:.1f}, "
      f"GaAs {alpha_b_room/PPM:.1f} ppm/K")
pair("With 300 K alphas (wrong)", M_room, alpha_room)
print(f"Film {film_nm:.0f} nm, wafers {wafer_um:.0f} um, eta {eta:.1e}")
print(f"Wafer moduli: Si {wafer_mod_a:.0f}, GaAs {wafer_mod_b:.0f} GPa")
print(f"Stoney factors: Si {factors[0]:.5f}, GaAs {factors[1]:.5f}")
pair("Corrected for thickness", M_thick, alpha_thick)
print(f"Deposition {T_dep:.0f} K, stress there {stress_dep/MPA:.0f} MPa")
print(f"Stress at mid-range: Si {mid_a/MPA:.1f}, GaAs {mid_b/MPA:.1f} MPa")
print(f"d ln M/dT: film {soft_film:.0e}, Si {soft_a:.0e}, "
      f"GaAs {soft_b:.0e} per K")
print(f"Film softening slope: Si {mid_a*soft_film/MPA:.4f}, "
      f"GaAs {mid_b*soft_film/MPA:.4f} MPa/K")
print(f"Wafer softening slope: Si {-mid_a*soft_a/MPA:.4f}, "
      f"GaAs {-mid_b*soft_b/MPA:.4f} MPa/K")
pair("Corrected for wafer softening only", M_wsoft, alpha_wsoft)
pair("Corrected for both softenings", M_soft, alpha_soft)
print(f"Bow of {diameter_mm:.0f} mm wafer at mid-range: Si {bows[0]:.1f}, "
      f"GaAs {bows[1]:.1f} um")
print(f"Peak stress in run {peak/MPA:.0f} MPa, film nu {nu_film:.2f}")
print(f"Crack energy release estimate {crack_G:.2f} J/m^2")
print(f"Recovery error at eta 1e-3: M {100*errors[0,0]:.3f} %, "
      f"alpha_f {100*errors[0,1]:.3f} %")
print(f"Recovery error at eta 1e-4: M {100*errors[1,0]:.4f} %, "
      f"alpha_f {100*errors[1,1]:.4f} %")
print("all tests passed")
```

It prints:

```
Range 300 to 500 K, middle 400 K
Slope on Si 0.20, on GaAs 0.66 MPa/K
Mid-range alpha: Si 3.2, GaAs 6.1 ppm/K
Slope difference 0.46 MPa/K, alpha gap 2.9 ppm/K
RESULT: M 158.6 GPa, alpha_f 1.939 ppm/K
M = 0.990 eV/angstrom^3
alpha_f = 0.0225 per eV of k_B T
Input uncertainties: slope 0.02 MPa/K, alpha 0.1 ppm/K
u(M): slopes 9.8, alphas 7.7, total 12.4 GPa
u(alpha_f): Si slope 0.181, GaAs slope 0.055 ppm/K
u(alpha_f): slopes 0.189, alphas 0.150, total 0.241 ppm/K
Rival film: M 100.0 GPa, alpha_f 1.200 ppm/K
  plate slopes: Si 0.200, GaAs 0.490 MPa/K
Rival film: M 200.0 GPa, alpha_f 2.200 ppm/K
  plate slopes: Si 0.200, GaAs 0.780 MPa/K
Both slopes 5 % too large: M 166.6 GPa, alpha_f 1.939 ppm/K
300 K alpha: Si 2.6, GaAs 5.7 ppm/K
With 300 K alphas (wrong): M 148.4 GPa, alpha_f 1.252 ppm/K
Film 500 nm, wafers 500 um, eta 1.0e-03
Wafer moduli: Si 180, GaAs 124 GPa
Stoney factors: Si 0.99748, GaAs 0.99588
Corrected for thickness: M 159.4 GPa, alpha_f 1.942 ppm/K
Deposition 570 K, stress there 300 MPa
Stress at mid-range: Si 266.0, GaAs 187.8 MPa
d ln M/dT: film -5e-05, Si -7e-05, GaAs -1e-04 per K
Film softening slope: Si -0.0133, GaAs -0.0094 MPa/K
Wafer softening slope: Si 0.0186, GaAs 0.0188 MPa/K
Corrected for wafer softening only: M 158.6 GPa, alpha_f 2.056 ppm/K
Corrected for both softenings: M 157.2 GPa, alpha_f 1.962 ppm/K
Bow of 100 mm wafer at mid-range: Si 22.2, GaAs 22.7 um
Peak stress in run 286 MPa, film nu 0.25
Crack energy release estimate 0.64 J/m^2
Recovery error at eta 1e-3: M -0.424 %, alpha_f -0.064 %
Recovery error at eta 1e-4: M -0.0425 %, alpha_f -0.0064 %
all tests passed
```
